# One Cyclotron Mass for the Four L Valleys of Germanium: test program

```python
"""Cyclotron mass of the four germanium L valleys for a field along (001).

Result under test: m_c = m_t*sqrt(3*m_l/(m_l + 2*m_t)) in every valley.
m_l, m_t : longitudinal and transverse masses (free-electron masses)
W        : inverse-mass tensor of a valley, energy = k.W.k/2
B        : magnetic field; cyclotron frequency = B/m_c in atomic units
Tests use orbit integration, Landau-level diagonalization, orbit areas
and the driven response of electrons with a collision time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

M_L, M_T = 1.59, 0.0815
AXES = [np.array(a) / np.sqrt(3.0)
        for a in ((1, 1, 1), (-1, 1, 1), (1, -1, 1), (-1, -1, 1))]
Z_DIR = np.array([0.0, 0.0, 1.0])


def inverse_mass(axis, m_l=M_L, m_t=M_T):
    return np.eye(3) / m_t + (1 / m_l - 1 / m_t) * np.outer(axis, axis)


def common_mass(m_l=M_L, m_t=M_T):
    return m_t * np.sqrt(3 * m_l / (m_l + 2 * m_t))


def angle_mass(axis, field_dir):
    c2 = np.dot(axis, field_dir) ** 2
    return 1 / np.sqrt(c2 / M_T**2 + (1 - c2) / (M_T * M_L))


def cross_matrix(b):
    """Matrix C with C @ v equal to the cross product v x b."""
    return np.array([[0, b[2], -b[1]], [-b[2], 0, b[0]], [b[1], -b[0], 0]])


def orbit_mass(W, field_dir, k_start=(0.3, -0.2, 0.5)):
    """Mass from the period of a numerically integrated orbit at B = 1."""
    generator = -cross_matrix(field_dir) @ W
    probe = np.cross(field_dir, [0.36, 0.80, -0.48])

    def crossing(t, k):
        return probe @ (W @ k)
    crossing.direction = 1
    run = solve_ivp(lambda t, k: generator @ k, (0, 10), k_start,
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    events=crossing)
    times = run.t_events[0]
    assert len(times) >= 3
    return (times[-1] - times[0]) / (len(times) - 1) / (2 * np.pi)


m_c = common_mass()

# Orbits for (001): every valley, two values of k along the field
orbit_masses = []
for axis in AXES:
    W = inverse_mass(axis)
    for kz in (0.0, 0.5):
        found = orbit_mass(W, Z_DIR, (0.3, -0.2, kz))
        assert abs(found / m_c - 1) < 1e-6
    orbit_masses.append(found)
    other = orbit_mass(inverse_mass(axis, 0.9, 0.2), Z_DIR)
    assert abs(other / common_mass(0.9, 0.2) - 1) < 1e-6
assert abs(m_c - 0.134) < 0.001

# Other field directions: (111) and a one-degree tilt towards (110)
tilt_deg = 1.0
tilt = np.radians(tilt_deg)
tilted = np.array([np.sin(tilt) / np.sqrt(2), np.sin(tilt) / np.sqrt(2),
                   np.cos(tilt)])
masses_111, masses_tilt = [], []
for direction, store in ((AXES[0], masses_111), (tilted, masses_tilt)):
    for axis in AXES:
        found = orbit_mass(inverse_mass(axis), direction)
        assert abs(found / angle_mass(axis, direction) - 1) < 1e-6
        store.append(found)
assert max(masses_111) / min(masses_111) > 2

# Landau levels at B = 1 and zero k along the field
size = 100
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
pi_x = (lower + lower.T) / np.sqrt(2)
pi_y = (lower - lower.T) / (1j * np.sqrt(2))
for axis in AXES:
    W = inverse_mass(axis)
    H = 0.5 * (W[0, 0] * pi_x @ pi_x + W[1, 1] * pi_y @ pi_y
               + W[0, 1] * (pi_x @ pi_y + pi_y @ pi_x))
    spacings = np.diff(np.linalg.eigvalsh(H)[:5])
    assert np.allclose(spacings * m_c, 1, atol=1e-6)

# Nonparabolic band: mass from the energy derivative of the orbit area
W = inverse_mass(AXES[0])


def orbit_area(energy, gap):
    angles = np.linspace(0, 2 * np.pi, 200, endpoint=False)
    squares = []
    for phi in angles:
        u = np.array([np.cos(phi), np.sin(phi), 0.0])
        q = 0.5 * u @ W @ u

        def excess(r):
            root = np.sqrt(1 + 4 * q * r * r / gap)
            return 0.5 * gap * (root - 1) - energy
        squares.append(brentq(excess, 0, 5, xtol=1e-13) ** 2)
    return np.pi * np.mean(squares)


test_energy, test_gap, step = 0.1, 1.0, 1e-3
area_slope = (orbit_area(test_energy + step, test_gap)
              - orbit_area(test_energy - step, test_gap)) / (2 * step)
area_mass = area_slope / (2 * np.pi)
assert abs(area_mass / m_c - (1 + 2 * test_energy / test_gap)) < 1e-6


# Driven response: mean real conductivity per electron, drive along x
def absorption(field, omega, tau):
    total = 0.0
    for axis in AXES:
        mass = np.linalg.inv(inverse_mass(axis))
        system = mass * (1 / tau - 1j * omega) + cross_matrix(field * Z_DIR)
        velocity = np.linalg.solve(system, np.array([-1.0, 0.0, 0.0]))
        total -= velocity[0].real
    return total / len(AXES)


def peak_field(tau):
    fit = minimize_scalar(lambda b: -absorption(b, 1.0, tau),
                          bounds=(0.7 * m_c, 1.3 * m_c), method="bounded",
                          options={"xatol": 1e-10})
    return fit.x


m_cond = 3 / (1 / M_L + 2 / M_T)
assert abs(absorption(0.0, 0.0, 1.0) * m_cond - 1) < 1e-10
assert abs(peak_field(50.0) / m_c - 1) < 1e-5

# Worked example: rough microwave-resonance conditions
frequency = 24e9
temperature = 4.0
tau_cold = 50e-12
gap_L = 2.0
lattice = 5.7
mobility_room = 4000.0
omega = 2 * np.pi * frequency
B_res = omega * m_c * const.m_e / const.e
photon = const.h * frequency / const.e
thermal = const.k * temperature / const.e
length = np.sqrt(const.hbar / (const.e * B_res)) * 1e10
mobility_cold = const.e * tau_cold / (m_cond * const.m_e) * 1e4
tau_room = mobility_room * 1e-4 * m_cond * const.m_e / const.e

wt_cold, wt_room = omega * tau_cold, omega * tau_room
peak = peak_field(wt_cold)
half = 0.5 * absorption(peak, 1.0, wt_cold)
left = brentq(lambda b: absorption(b, 1.0, wt_cold) - half,
              0.3 * m_c, peak)
right = brentq(lambda b: absorption(b, 1.0, wt_cold) - half,
               peak, 2.0 * m_c)
width = (right - left) / m_c
room_curve = [absorption(b, 1.0, wt_room)
              for b in np.linspace(0, 3 * m_c, 61)]
assert np.all(np.diff(room_curve) < 0)
tilt_spread = (max(masses_tilt) - min(masses_tilt)) / m_c
assert tilt_spread < width
mean_energy = 1.5 * thermal
nonparabolic = 2 * mean_energy / gap_L

W = inverse_mass(AXES[0])
D = W[0, 0] * W[1, 1] - W[0, 1] ** 2
print(f"longitudinal mass m_l: {M_L} m_e")
print(f"transverse mass m_t: {M_T} m_e")
print(f"w_l = 1/m_l: {1/M_L:.4f} 1/m_e")
print(f"w_t = 1/m_t: {1/M_T:.4f} 1/m_e")
print(f"W_xx = W_yy: {W[0, 0]:.4f} 1/m_e")
print(f"size of W_xy: {abs(W[0, 1]):.4f} 1/m_e")
print(f"D = W_xx W_yy - W_xy^2: {D:.3f} 1/m_e^2")
print(f"common mass, formula: {m_c:.5f} m_e")
print(f"common mass, converted: {m_c * const.m_e:.4e} kg")
for axis, value in zip(AXES, orbit_masses):
    name = tuple(int(s) for s in np.sign(axis))
    print(f"(001) field, valley {name}, orbit: {value:.5f} m_e")
for axis, value in zip(AXES, masses_111):
    name = tuple(int(s) for s in np.sign(axis))
    print(f"(111) field, valley {name}, orbit: {value:.5f} m_e")
print(f"microwave frequency (chosen): {frequency/1e9:.1f} GHz")
print(f"temperature (chosen): {temperature:.1f} K")
print(f"collision time (rough): {tau_cold*1e12:.1f} ps")
print(f"resonance field: {B_res:.4f} T")
print(f"photon energy: {photon:.3e} eV")
print(f"thermal energy k_B T: {thermal:.3e} eV")
print(f"thermal / photon energy: {thermal/photon:.2f}")
print(f"magnetic length: {length:.0f} angstrom = {length/10:.1f} nm")
print(f"lattice constant (rough): {lattice} angstrom")
print(f"magnetic length / lattice constant: {length/lattice:.0f}")
print(f"zero-field conductivity mass: {m_cond:.4f} m_e")
print(f"mobility from collision time: {mobility_cold:.2e} cm2/Vs")
print(f"omega*tau, cold: {wt_cold:.2f}")
print(f"collision shift of peak field: {100*(peak/m_c-1):.4f} %")
print(f"full linewidth / resonance field: {100*width:.1f} %")
print(f"room-temperature mobility (rough): {mobility_room:.0f} cm2/Vs")
print(f"collision time at room temperature: {tau_room*1e12:.3f} ps")
print(f"omega*tau, room temperature: {wt_room:.4f}")
print(f"field tilt towards (110): {tilt_deg:.1f} degree")
for axis, value in zip(AXES, masses_tilt):
    name = tuple(int(s) for s in np.sign(axis))
    print(f"tilted field, valley {name}, orbit: {value:.5f} m_e")
print(f"full mass spread from tilt: {100*tilt_spread:.2f} %")
print(f"gap at L for nonparabolicity (rough): {gap_L:.1f} eV")
print(f"mean thermal energy 3 k_B T/2: {mean_energy:.3e} eV")
print(f"nonparabolic mass increase: {100*nonparabolic:.3f} %")
print("tests ok")
```

Running it gives:

```
longitudinal mass m_l: 1.59 m_e
transverse mass m_t: 0.0815 m_e
w_l = 1/m_l: 0.6289 1/m_e
w_t = 1/m_t: 12.2699 1/m_e
W_xx = W_yy: 8.3896 1/m_e
size of W_xy: 3.8803 1/m_e
D = W_xx W_yy - W_xy^2: 55.328 1/m_e^2
common mass, formula: 0.13444 m_e
common mass, converted: 1.2247e-31 kg
(001) field, valley (1, 1, 1), orbit: 0.13444 m_e
(001) field, valley (-1, 1, 1), orbit: 0.13444 m_e
(001) field, valley (1, -1, 1), orbit: 0.13444 m_e
(001) field, valley (-1, -1, 1), orbit: 0.13444 m_e
(111) field, valley (1, 1, 1), orbit: 0.08150 m_e
(111) field, valley (-1, 1, 1), orbit: 0.20590 m_e
(111) field, valley (1, -1, 1), orbit: 0.20590 m_e
(111) field, valley (-1, -1, 1), orbit: 0.20590 m_e
microwave frequency (chosen): 24.0 GHz
temperature (chosen): 4.0 K
collision time (rough): 50.0 ps
resonance field: 0.1153 T
photon energy: 9.926e-05 eV
thermal energy k_B T: 3.447e-04 eV
thermal / photon energy: 3.47
magnetic length: 756 angstrom = 75.6 nm
lattice constant (rough): 5.7 angstrom
magnetic length / lattice constant: 133
zero-field conductivity mass: 0.1192 m_e
mobility from collision time: 7.38e+05 cm2/Vs
omega*tau, cold: 7.54
collision shift of peak field: -0.0038 %
full linewidth / resonance field: 26.6 %
room-temperature mobility (rough): 4000 cm2/Vs
collision time at room temperature: 0.271 ps
omega*tau, room temperature: 0.0409
field tilt towards (110): 1.0 degree
tilted field, valley (1, 1, 1), orbit: 0.13166 m_e
tilted field, valley (-1, 1, 1), orbit: 0.13446 m_e
tilted field, valley (1, -1, 1), orbit: 0.13446 m_e
tilted field, valley (-1, -1, 1), orbit: 0.13737 m_e
full mass spread from tilt: 4.25 %
gap at L for nonparabolicity (rough): 2.0 eV
mean thermal energy 3 k_B T/2: 5.170e-04 eV
nonparabolic mass increase: 0.052 %
tests ok
```
